# Zinc d levels, p–d repulsion and the semilocal gap of ZnO: verification in Python

```python
"""
Result under test: a Zn 3d level lying Delta below the O 2p level and coupled to it
by V raises the valence top of tetrahedral ZnO by
    delta(Delta) = (sqrt(Delta^2 + 4 V^2) - Delta) / 2 .
Lowering the d level by s therefore opens the gap by
    G = delta(Delta) - delta(Delta + s),
which is positive, but below (d weight of the valence top) * s and below delta(Delta).
The formulas are compared with a band Hamiltonian summed bond by bond.
PBE and PBE0 calculations test the claim that semilocal d levels lie too high.
Energies are in eV, the bare O 2p level is the zero, bond length is 1 in the bands.
"""
import itertools
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq
from pyscf import gto, dft

HARTREE = physical_constants["Hartree energy in eV"][0]

# ---------- round model parameters (eV) ----------
DELTA, LOWERING = 3.0, 3.0
PD_SIGMA, PD_PI = -1.0, 0.45
E_ZN_S, E_O_S, E_ZN_P = 1.0, -17.0, 9.0
SS, SP, SD = -1.0, 1.8, -0.5
PP_SIGMA, PP_PI = 2.5, -0.5
ROUGH_GAP, ROUGH_D_DEPTH = 3.4, 7.5     # rough measured sizes for ZnO

# ---------- d orbitals as normalized traceless symmetric tensors ----------
axes = np.eye(3)
D_TENSORS = [(np.outer(axes[i], axes[j]) + np.outer(axes[j], axes[i])) / np.sqrt(2)
             for i, j in ((0, 1), (1, 2), (2, 0))]
D_TENSORS += [np.diag([1, -1, 0]) / np.sqrt(2), np.diag([-1, -1, 2]) / np.sqrt(6)]


def bond_block(u, zn_p):
    """Couplings of O (s, 3 p) to Zn (s, 3 p, 5 d); u points from O to Zn."""
    block = np.zeros((4, 9))
    along = np.outer(u, u)
    block[0, 0] = SS
    block[1:, 0] = -SP * u
    block[0, 1:4] = zn_p * SP * u
    block[1:, 1:4] = zn_p * (PP_SIGMA * along + PP_PI * (np.eye(3) - along))
    for j, q in enumerate(D_TENSORS):
        quq = u @ q @ u
        block[0, 4 + j] = SD * np.sqrt(1.5) * quq
        block[1:, 4 + j] = (PD_SIGMA * np.sqrt(1.5) * quq * u
                            + PD_PI * np.sqrt(2) * (q @ u - quq * u))
    return block


def find_bonds(cell, oxygens, zincs):
    bonds = []
    for (i, o), (j, z) in itertools.product(enumerate(oxygens), enumerate(zincs)):
        for n in itertools.product((-1, 0, 1), repeat=3):
            u = z + np.array(n) @ cell - o
            if abs(np.linalg.norm(u) - 1) < 1e-6:
                bonds.append((i, j, u))
    return bonds


def bands(bonds, n_units, e_d, k=np.zeros(3), zn_p=0.0):
    h = np.zeros((13 * n_units, 13 * n_units), complex)
    for i, j, u in bonds:
        rows = slice(4 * i, 4 * i + 4)
        cols = slice(4 * n_units + 9 * j, 4 * n_units + 9 * j + 9)
        h[rows, cols] += bond_block(u, zn_p) * np.exp(1j * k @ u)
    h = h + h.conj().T
    onsite = [E_O_S, 0, 0, 0] * n_units + ([E_ZN_S] + [E_ZN_P] * 3 + [e_d] * 5) * n_units
    return np.linalg.eigvalsh(h + np.diag(onsite))


def edges(bonds, n_units, e_d, **options):
    levels = bands(bonds, n_units, e_d, **options)
    return levels[9 * n_units - 1], levels[9 * n_units]


fcc = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
zb_cell = fcc * 2 / np.sqrt(3)
zincblende = find_bonds(zb_cell, [np.zeros(3)], [np.ones(3) / np.sqrt(3)])
rocksalt = find_bonds(fcc, [np.zeros(3)], [np.array([1.0, 0, 0])])
a_wz, c_wz = np.sqrt(8 / 3), 8 / 3
wz_cell = np.array([[a_wz, 0, 0], [-a_wz / 2, a_wz * np.sqrt(3) / 2, 0], [0, 0, c_wz]])
wz_zn = [np.array(f) @ wz_cell for f in ((1/3, 2/3, 0), (2/3, 1/3, 0.5))]
wurtzite = find_bonds(wz_cell, [z + np.array([0, 0, 1.0]) for z in wz_zn], wz_zn)
assert (len(zincblende), len(rocksalt), len(wurtzite)) == (4, 6, 8)

# ---------- two-level formulas ----------
V = 4 / 3 * PD_SIGMA - 8 / (3 * np.sqrt(3)) * PD_PI


def repulsion(delta, v=V):
    return (np.sqrt(delta**2 + 4 * v**2) - delta) / 2


def d_weight(delta, v=V):
    return (1 - delta / np.sqrt(delta**2 + 4 * v**2)) / 2


def d_depth(delta):
    """Mean depth of the five d levels below the valence top (two e, three t2)."""
    return (2 * (repulsion(delta) + delta) + 3 * np.sqrt(delta**2 + 4 * V**2)) / 5


gain = repulsion(DELTA) - repulsion(DELTA + LOWERING)
w_high, w_low = d_weight(DELTA), d_weight(DELTA + LOWERING)

# ---------- formulas against the full band Hamiltonian ----------
v_high, c_high = edges(zincblende, 1, -DELTA)
v_low, c_low = edges(zincblende, 1, -DELTA - LOWERING)
assert abs(v_high - repulsion(DELTA)) < 1e-9
assert abs(v_low - repulsion(DELTA + LOWERING)) < 1e-9
assert abs(c_high - c_low) < 1e-9                    # conduction edge does not move
gap_high, gap_low = c_high - v_high, c_low - v_low
assert abs(gap_low - gap_high - gain) < 1e-9
step = 1e-3
slope = (edges(zincblende, 1, -DELTA + step)[0]
         - edges(zincblende, 1, -DELTA - step)[0]) / (2 * step)
assert abs(slope - w_high) < 1e-6
levels = bands(zincblende, 1, -DELTA)
assert np.sum(abs(levels + DELTA) < 1e-9) == 2       # e states stay unmixed
assert abs(np.mean(levels[8] - levels[1:6]) - d_depth(DELTA)) < 1e-9
assert abs(quad(lambda x: d_weight(DELTA + x), 0, LOWERING)[0] - gain) < 1e-8
assert w_low * LOWERING < gain < w_high * LOWERING
assert gain < repulsion(DELTA) < V**2 / DELTA
far_gain = v_high - edges(zincblende, 1, -1e5)[0]
assert abs(far_gain - repulsion(DELTA)) < 1e-3       # limit of very deep d level

# band edges lie at the zone centre on a mesh that holds X and L
reciprocal = 2 * np.pi * np.linalg.inv(zb_cell).T
for e_d, top, bottom in ((-DELTA, v_high, c_high), (-DELTA - LOWERING, v_low, c_low)):
    for n in itertools.product(range(6), repeat=3):
        v_k, c_k = edges(zincblende, 1, e_d, k=np.array(n) / 6 @ reciprocal)
        assert v_k < top + 1e-8 and c_k > bottom - 1e-8

# control with inversion symmetry, and ideal wurtzite
rs_shift = bands(rocksalt, 1, -DELTA)[8] - bands(rocksalt, 1, -DELTA - LOWERING)[8]
assert abs(rs_shift) < 1e-9
wz_high, wz_low = edges(wurtzite, 2, -DELTA), edges(wurtzite, 2, -DELTA - LOWERING)
wz_gain = (wz_low[1] - wz_low[0]) - (wz_high[1] - wz_high[0])
assert abs(wz_gain - gain) < 1e-6

# d lowering that gives the rough measured d depth
s_match = brentq(lambda s: d_depth(DELTA + s) - ROUGH_D_DEPTH, 0, 10)
gain_match = repulsion(DELTA) - repulsion(DELTA + s_match)

# ---------- sizes of neglected effects ----------
p_high = edges(zincblende, 1, -DELTA, zn_p=1.0)
p_low = edges(zincblende, 1, -DELTA - LOWERING, zn_p=1.0)
gain_zn_p = (p_low[1] - p_low[0]) - (p_high[1] - p_high[0])
gain_contracted = repulsion(DELTA) - repulsion(DELTA + LOWERING, 0.9 * V)

XI_D, XI_P = 0.13, 0.02                              # rough spin-orbit constants, eV
levi = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[i, j, k], levi[i, k, j] = 1, -1
L_P = [-1j * levi[k] for k in range(3)]
L_D = [np.array([[np.trace(q1 @ (l @ q2 - q2 @ l)) for q2 in D_TENSORS]
                 for q1 in D_TENSORS]) for l in L_P]
assert np.allclose(sum(l @ l for l in L_D), 6 * np.eye(5))
PAULI = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]), np.diag([1, -1])]
pd_sum = sum(bond_block(u, 0.0)[1:, 4:] for _, _, u in zincblende)


def top_with_spin_orbit(delta):
    h = np.zeros((8, 8), complex)
    h[:3, 3:], h[3:, :3] = pd_sum, pd_sum.T
    h[3:, 3:] = -delta * np.eye(5)
    h = np.kron(h, np.eye(2))
    for lp, ld, sigma in zip(L_P, L_D, PAULI):
        orbital = np.zeros((8, 8), complex)
        orbital[:3, :3], orbital[3:, 3:] = XI_P * lp, XI_D * ld
        h += np.kron(orbital, sigma / 2)
    return np.linalg.eigvalsh(h)[-1]


so_high = top_with_spin_orbit(DELTA) - repulsion(DELTA)
gain_so = top_with_spin_orbit(DELTA) - top_with_spin_orbit(DELTA + LOWERING)
stretch = 1 + 5e-6 * 300                             # rough linear expansion, 300 K
thermal = repulsion(DELTA, V * stretch**-3.5) - repulsion(DELTA)

# ---------- Zn atom in PBE: level against removal energy ----------
atom = gto.M(atom="Zn 0 0 0", basis="def2-tzvp", verbose=0)


def zinc_atom(n_d, n_s, dm=None):
    """Spherical, spin-unpolarized PBE atom with 3d^n_d 4s^n_s."""
    mf = dft.RKS(atom)
    mf.xc = "pbe"
    occupation = np.zeros(atom.nao)
    occupation[:9], occupation[9:14], occupation[14] = 2, n_d / 5, n_s
    mf.get_occ = lambda mo_energy=None, mo_coeff=None: occupation
    energy = mf.kernel(dm0=dm) * HARTREE
    assert mf.converged
    assert np.ptp(mf.mo_energy[9:14]) * HARTREE < 0.01
    return (energy, np.mean(mf.mo_energy[9:14]) * HARTREE,
            mf.mo_energy[14] * HARTREE, mf.make_rdm1())


e_full, d_full, s_full, dm_atom = zinc_atom(10, 2)
_, d_half, _, _ = zinc_atom(9.5, 2, dm_atom)
e_hole, d_hole, _, _ = zinc_atom(9, 2, dm_atom)
e_s_hole = zinc_atom(10, 1, dm_atom)[0]
removal_d, removal_s = e_hole - e_full, e_s_hole - e_full
integrated_level = -(d_full + 4 * d_half + d_hole) / 6
assert abs(integrated_level - removal_d) < 0.05      # integral of the level over n
error_d, error_s = d_full + removal_d, s_full + removal_s
assert error_d > error_s > 0

# ---------- Zn2O2 molecule: d position relative to O 2p ----------
half_zn = 1.2
half_o = np.sqrt(1.9**2 - half_zn**2)
molecule = gto.M(atom=[["Zn", (half_zn, 0, 0)], ["Zn", (-half_zn, 0, 0)],
                       ["O", (0, half_o, 0)], ["O", (0, -half_o, 0)]],
                 basis="def2-svp", verbose=0)
labels = molecule.ao_labels(fmt=False)
is_d = np.array([lab[1] == "Zn" and "d" in lab[2] for lab in labels])
is_p = np.array([lab[1] == "O" and "p" in lab[2] for lab in labels])
s_val, s_vec = np.linalg.eigh(molecule.intor("int1e_ovlp"))
root_overlap = (s_vec * np.sqrt(s_val)) @ s_vec.T


def d_positions(functional, dm=None):
    """Depth of the d centre below the highest level and below the O p centre."""
    mf = dft.RKS(molecule)
    mf.xc = functional
    mf.grids.level = 2
    mf.conv_tol = 1e-7
    mf.kernel(dm0=dm)
    assert mf.converged
    n_occ = molecule.nelectron // 2
    valence = slice(n_occ - 16, n_occ)               # ten 3d and six O 2p levels
    weights = (root_overlap @ mf.mo_coeff[:, valence])**2
    energies = mf.mo_energy[valence] * HARTREE
    d_centre = np.average(energies, weights=weights[is_d].sum(axis=0))
    p_centre = np.average(energies, weights=weights[is_p].sum(axis=0))
    return energies[-1] - d_centre, p_centre - d_centre, mf.make_rdm1()


pbe_top, pbe_centre, dm_molecule = d_positions("pbe")
pbe0_top, pbe0_centre, _ = d_positions("pbe0", dm_molecule)
assert pbe0_top > pbe_top + 0.2 and pbe0_centre > pbe_centre + 0.2

# ---------- printed numbers ----------
missing = ROUGH_GAP - gap_high


def show(label, value, unit="eV", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


print("Zn atom, PBE, def2-TZVP, nonrelativistic, spin-unpolarized")
show("3d level", d_full, digits=2)
show("3d removal energy from total energies", removal_d, digits=2)
show("3d removal energy from integrated level", integrated_level, digits=2)
show("3d level too high by", error_d, digits=2)
show("4s level", s_full, digits=2)
show("4s removal energy", removal_s, digits=2)
show("4s level too high by", error_s, digits=2)
print("Zn2O2 rhombus, def2-SVP, Zn-O 1.90 angstrom, Zn-Zn 2.40 angstrom")
show("d centre below highest occupied level, PBE", pbe_top, digits=2)
show("d centre below highest occupied level, PBE0", pbe0_top, digits=2)
show("d centre below O 2p centre, PBE", pbe_centre, digits=2)
show("d centre below O 2p centre, PBE0", pbe0_centre, digits=2)
print("Two-level model with round parameters")
show("bare p-d distance Delta", DELTA, digits=2)
show("d lowering s", LOWERING, digits=2)
show("V_pd_sigma", PD_SIGMA, digits=2)
show("V_pd_pi", PD_PI, digits=2)
show("zone-centre coupling V", V)
show("repulsion, d too high", repulsion(DELTA))
show("repulsion, d lowered", repulsion(DELTA + LOWERING))
show("V^2/Delta, d too high", V**2 / DELTA)
show("V^2/Delta, d lowered", V**2 / (DELTA + LOWERING))
show("d weight of valence top, d too high", 100 * w_high, "%", 1)
show("d weight of valence top, d lowered", 100 * w_low, "%", 1)
show("mean d depth, d too high", d_depth(DELTA), digits=2)
show("mean d depth, d lowered", d_depth(DELTA + LOWERING), digits=2)
show("conduction edge (both cases)", c_high)
show("gap, d too high", gap_high)
show("gap, d lowered", gap_low)
show("gap gain G", gain)
show("lower bound on G", w_low * LOWERING)
show("upper bound on G", w_high * LOWERING)
show("rough measured gap", ROUGH_GAP, digits=1)
show("missing gap", missing, digits=2)
show("share of missing gap from G", 100 * gain / missing, "%", 0)
show("share if all p-d repulsion vanished", 100 * repulsion(DELTA) / missing, "%", 0)
show("rough measured d depth", ROUGH_D_DEPTH, digits=1)
show("d lowering that gives this depth", s_match, digits=2)
show("gap gain for that lowering", gain_match, digits=2)
show("gap gain in ideal wurtzite", wz_gain)
show("valence-top shift in rocksalt at zone centre", abs(rs_shift))
print("Neglected effects")
show("gap gain with Zn 4p mixing", gain_zn_p)
show("gap gain if V also falls by 10%", gain_contracted)
show("valence-top shift by spin-orbit coupling", so_high)
show("gap gain with spin-orbit coupling", gain_so)
show("valence-top shift by 300 K lattice expansion", 1000 * thermal, "meV", 1)
print("all tests passed")
```

Running it gives:

```
Zn atom, PBE, def2-TZVP, nonrelativistic, spin-unpolarized
3d level: -10.58 eV
3d removal energy from total energies: 18.54 eV
3d removal energy from integrated level: 18.54 eV
3d level too high by: 7.96 eV
4s level: -5.83 eV
4s removal energy: 9.70 eV
4s level too high by: 3.87 eV
Zn2O2 rhombus, def2-SVP, Zn-O 1.90 angstrom, Zn-Zn 2.40 angstrom
d centre below highest occupied level, PBE: 6.22 eV
d centre below highest occupied level, PBE0: 7.86 eV
d centre below O 2p centre, PBE: 4.75 eV
d centre below O 2p centre, PBE0: 6.44 eV
Two-level model with round parameters
bare p-d distance Delta: 3.00 eV
d lowering s: 3.00 eV
V_pd_sigma: -1.00 eV
V_pd_pi: 0.45 eV
zone-centre coupling V: -2.026 eV
repulsion, d too high: 1.021 eV
repulsion, d lowered: 0.620 eV
V^2/Delta, d too high: 1.368 eV
V^2/Delta, d lowered: 0.684 eV
d weight of valence top, d too high: 20.2 %
d weight of valence top, d lowered: 8.6 %
mean d depth, d too high: 4.63 eV
mean d depth, d lowered: 6.99 eV
conduction edge (both cases): 1.849 eV
gap, d too high: 0.828 eV
gap, d lowered: 1.229 eV
gap gain G: 0.401 eV
lower bound on G: 0.257 eV
upper bound on G: 0.607 eV
rough measured gap: 3.4 eV
missing gap: 2.57 eV
share of missing gap from G: 16 %
share if all p-d repulsion vanished: 40 %
rough measured d depth: 7.5 eV
d lowering that gives this depth: 3.58 eV
gap gain for that lowering: 0.45 eV
gap gain in ideal wurtzite: 0.401 eV
valence-top shift in rocksalt at zone centre: 0.000 eV
Neglected effects
gap gain with Zn 4p mixing: 0.440 eV
gap gain if V also falls by 10%: 0.510 eV
valence-top shift by spin-orbit coupling: 0.011 eV
gap gain with spin-orbit coupling: 0.408 eV
valence-top shift by 300 K lattice expansion: -8.5 meV
all tests passed
```
